# Barrier height from the tunnelling decay through an alkanethiol monolayer: a program that tests the result

```python
"""Effective rectangular barrier from the decay of a tunnelling rate.

Result under test: if a rate falls as exp(-beta*d) with film thickness d,
a rectangular barrier crossed with the free-electron mass m has the height
    phi = hbar^2 beta^2 / (8 m),   because beta = 2*kappa,
where kappa = sqrt(2 m phi)/hbar is the decay constant of the amplitude.
Working units: energies in eV, lengths in angstrom (A).
mass_ratio is the mass inside the barrier divided by the free mass.
"""
import numpy as np
import mpmath as mp
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import eigh_tridiagonal
from scipy.optimize import brentq
from scipy.special import expit

mp.mp.dps = 30
hbar, m_e, e = const.hbar, const.m_e, const.e
KIN = hbar**2 / (2 * m_e) / e * 1e20          # hbar^2/(2m) in eV A^2

# Inputs of the example
beta = 1.0                                    # decay of the rate, 1/A
d_thin, d_thick = 10.0, 20.0                  # film thicknesses, A
temperature = 298.0                           # K
ch2_length = 1.27                             # rough advance per CH2, A
tilt_deg = 30.0                               # rough chain tilt on gold
high_barrier = 4.0                            # rough true barrier, eV
reorg = 0.85                                  # rough reorganisation energy, eV
eps_optical = 2.1                             # rough optical permittivity


def barrier_height(decay):
    """Height in eV from the rate decay in 1/A, in SI inside."""
    return hbar**2 * (decay * 1e10)**2 / (8 * m_e) / e


def mean_decay(rate_thin, rate_thick):
    return float(mp.log(rate_thin / rate_thick)) / (d_thick - d_thin)


phi = barrier_height(beta)
kappa = np.sqrt(2 * m_e * phi * e) / hbar * 1e-10


# Test 1: the coupling of two wells follows the amplitude, exp(-kappa*d)
def lowest_pair(wall, width, distance, step=0.05):
    n_well, n_wall = round(width / step), round(distance / step)
    potential = np.concatenate(
        [np.zeros(n_well), np.full(n_wall, wall), np.zeros(n_well)])
    hop = KIN / step**2
    return eigh_tridiagonal(2 * hop + potential,
                            np.full(len(potential) - 1, -hop),
                            eigvals_only=True, select="i",
                            select_range=(0, 1))


well_wall = 1.8
pair_thin = lowest_pair(well_wall, 5.0, d_thin)
pair_thick = lowest_pair(well_wall, 5.0, d_thick)
split_thin = pair_thin[1] - pair_thin[0]
split_thick = pair_thick[1] - pair_thick[0]
coupling_decay = mean_decay(split_thin, split_thick)
well_barrier = well_wall - pair_thick.mean()
well_inferred = barrier_height(2 * coupling_decay)
assert abs(well_inferred / well_barrier - 1) < 2e-3


# Test 2: escape rate of a bound electron into a continuum, from the
# complex energy of the outgoing-wave solution (nuclei held fixed)
def escape_rate(height, mass_ratio, distance):
    site_energy = 1.0
    wall = site_energy + height
    k_site = np.sqrt(site_energy / KIN)
    kap_site = np.sqrt(mass_ratio * height / KIN)
    width = (np.pi - np.arctan(k_site * mass_ratio / kap_site)) / k_site

    def mismatch(energy):
        k = mp.sqrt(energy / KIN)
        kap = mp.sqrt(mass_ratio * (wall - energy) / KIN)
        slope_at_metal = 1j * k * mass_ratio
        th = mp.tanh(kap * distance)
        value = 1 - slope_at_metal / kap * th
        flux_slope = (slope_at_metal - kap * th) / mass_ratio
        return (k * mp.cos(k * width) * value
                - mp.sin(k * width) * flux_slope)

    root = mp.findroot(mismatch, (mp.mpc(site_energy, 0),
                                  mp.mpc(site_energy, -1e-3)))
    return -2 * root.imag * e / hbar


free_thin = escape_rate(phi, 1.0, d_thin)
free_thick = escape_rate(phi, 1.0, d_thick)
assert free_thin > 0 and free_thick > 0
free_decay = mean_decay(free_thin, free_thick)
assert abs(barrier_height(free_decay) / phi - 1) < 2e-3

# Test 3: a higher barrier with a lighter mass gives the same decay
light_mass = phi / high_barrier
light_decay = mean_decay(escape_rate(high_barrier, light_mass, d_thin),
                         escape_rate(high_barrier, light_mass, d_thick))
assert abs(light_decay / beta - 1) < 2e-3
heavy_decay = mean_decay(escape_rate(high_barrier, 1.0, d_thin),
                         escape_rate(high_barrier, 1.0, d_thick))
assert abs(barrier_height(heavy_decay) / high_barrier - 1) < 2e-3

# Neglected effect: thermal spread of the tunnelling energy
kT = const.k * temperature / e
energy = np.linspace(-2.0, 2.0, 16001)        # from the Fermi level, eV
weight = expit(-energy / kT) * np.exp(-(reorg - energy)**2 / (4*reorg*kT))
weight_ox = expit(energy / kT) * np.exp(-(reorg + energy)**2 / (4*reorg*kT))
assert np.allclose(weight, weight_ox, rtol=1e-8, atol=0)
rms_energy = np.sqrt(np.sum(weight * energy**2) / np.sum(weight))


def thermal_terms(height, distance):
    kap = np.sqrt(np.clip(height - energy, 0, None) / KIN)
    return weight * np.exp(-2 * kap * distance)


def thermal_decay(height):
    return mean_decay(thermal_terms(height, d_thin).sum(),
                      thermal_terms(height, d_thick).sum())


phi_thermal = brentq(lambda h: thermal_decay(h) - beta, 0.7, 1.6)
terms = thermal_terms(phi_thermal, d_thick)
share_above = terms[energy > phi_thermal].sum() / terms.sum()

# Neglected effect: image attraction by the metal electrode
image = e / (16 * np.pi * const.epsilon_0 * eps_optical) * 1e10   # eV A
force = e / (4 * np.pi * const.epsilon_0 * eps_optical) * 1e10    # eV A
work = quad(lambda z: force / (2 * z)**2, d_thin, np.inf)[0]
assert abs(work / (image / d_thin) - 1) < 1e-6


def image_decay(height):
    area = quad(lambda z: np.sqrt((height - image / z) / KIN),
                d_thin, d_thick)[0]
    return 2 * area / (d_thick - d_thin)


phi_image = brentq(lambda h: image_decay(h) - beta, 0.7, 1.6)


# Neglected effect: sum over motion parallel to the electrode
def sideways_rate(kap, distance):
    return quad(lambda q: q * np.exp(-2 * distance * (np.hypot(kap, q) - kap)),
                0, 5, epsabs=1e-13, limit=200)[0] * np.exp(-2*kap*distance)


for dist in (d_thin, d_thick):
    closed = np.exp(-2*kappa*dist) * (kappa/(2*dist) + 1/(4*dist**2))
    assert abs(sideways_rate(kappa, dist) / closed - 1) < 1e-6
kappa_side = brentq(lambda q: mean_decay(sideways_rate(q, d_thin),
                                         sideways_rate(q, d_thick)) - beta,
                    0.3, 0.6)
phi_side = KIN * kappa_side**2

# Neglected effect: decay counted along a tilted chain
phi_tilt = barrier_height(beta / np.cos(np.radians(tilt_deg)))

print(f"reduced Planck constant: {hbar:.5e} J s")
print(f"free-electron mass: {m_e:.5e} kg")
print(f"elementary charge: {e:.5e} C")
print(f"rate decay beta: {beta:.2f} 1/A = {beta*1e10:.2e} 1/m")
print(f"amplitude decay kappa: {kappa:.3f} 1/A")
print(f"hbar^2/(2m): {KIN:.4f} eV A^2")
print(f"barrier height phi: {phi*e:.4e} J = {phi:.4f} eV")
print(f"phi if beta is mistaken for kappa: {barrier_height(2*beta):.3f} eV")
print(f"phi for beta 0.9 1/A: {barrier_height(0.9):.3f} eV")
print(f"phi for beta 1.1 1/A: {barrier_height(1.1):.3f} eV")
print(f"film thicknesses: {d_thin:.0f} and {d_thick:.0f} A")
print(f"rate ratio thick/thin, exponential law: "
      f"{np.exp(-beta*(d_thick-d_thin)):.3e}")
print(f"rough length per CH2: {ch2_length:.2f} A")
print(f"rate factor per added CH2: {np.exp(-beta*ch2_length):.3f}")
print("-- tests of the law --")
print(f"two wells: splitting at thin barrier {split_thin:.4e} eV")
print(f"two wells: splitting at thick barrier {split_thick:.4e} eV")
print(f"two wells: decay of splitting {coupling_decay:.4f} 1/A")
print(f"two wells: true barrier {well_barrier:.4f} eV")
print(f"two wells: inferred barrier {well_inferred:.4f} eV")
print(f"escape: rate ratio thick/thin {float(free_thick/free_thin):.3e}")
print(f"escape: decay of rate {free_decay:.4f} 1/A")
print("-- neglected effects, each alone --")
print(f"rough true barrier: {high_barrier:.1f} eV")
print(f"mass ratio needed for it: {light_mass:.3f}")
print(f"escape decay with that barrier and mass: {light_decay:.4f} 1/A")
print(f"escape decay with that barrier, free mass: {heavy_decay:.3f} 1/A")
print(f"rough chain tilt: {tilt_deg:.0f} degrees")
print(f"phi if beta is per chain length: {phi_tilt:.3f} eV")
print(f"temperature: {temperature:.0f} K, kT: {kT:.4f} eV")
print(f"rough reorganisation energy: {reorg:.2f} eV")
print(f"rms energy spread without barrier factor: {rms_energy:.4f} eV")
print(f"phi with thermal spread: {phi_thermal:.3f} eV")
print(f"share of rate above barrier, thick film: {share_above:.1e}")
print(f"rough optical permittivity: {eps_optical:.1f}")
print(f"image lowering at thin film's far face: {image/d_thin:.3f} eV")
print(f"image lowering at thick film's far face: {image/d_thick:.3f} eV")
print(f"phi0 with image attraction: {phi_image:.3f} eV")
print(f"phi with sideways motion: {phi_side:.3f} eV")
print("no test failed")
```

Output:

```
reduced Planck constant: 1.05457e-34 J s
free-electron mass: 9.10938e-31 kg
elementary charge: 1.60218e-19 C
rate decay beta: 1.00 1/A = 1.00e+10 1/m
amplitude decay kappa: 0.500 1/A
hbar^2/(2m): 3.8100 eV A^2
barrier height phi: 1.5261e-19 J = 0.9525 eV
phi if beta is mistaken for kappa: 3.810 eV
phi for beta 0.9 1/A: 0.772 eV
phi for beta 1.1 1/A: 1.153 eV
film thicknesses: 10 and 20 A
rate ratio thick/thin, exponential law: 4.540e-05
rough length per CH2: 1.27 A
rate factor per added CH2: 0.281
-- tests of the law --
two wells: splitting at thin barrier 7.0544e-03 eV
two wells: splitting at thick barrier 4.8519e-05 eV
two wells: decay of splitting 0.4979 1/A
two wells: true barrier 0.9447 eV
two wells: inferred barrier 0.9447 eV
escape: rate ratio thick/thin 4.540e-05
escape: decay of rate 1.0000 1/A
-- neglected effects, each alone --
rough true barrier: 4.0 eV
mass ratio needed for it: 0.238
escape decay with that barrier and mass: 1.0000 1/A
escape decay with that barrier, free mass: 2.049 1/A
rough chain tilt: 30 degrees
phi if beta is per chain length: 1.270 eV
temperature: 298 K, kT: 0.0257 eV
rough reorganisation energy: 0.85 eV
rms energy spread without barrier factor: 0.0716 eV
phi with thermal spread: 0.999 eV
share of rate above barrier, thick film: 6.7e-06
rough optical permittivity: 2.1
image lowering at thin film's far face: 0.171 eV
image lowering at thick film's far face: 0.086 eV
phi0 with image attraction: 1.071 eV
phi with sideways motion: 0.816 eV
no test failed
```
